# Helices from strips cut obliquely to a film's rolling direction, part 1

(Sections cited here and not found follow in the second part.)

## First derivation: unrolling the cylinder

### Definitions and conventions

A thin film of thickness $t$ lies flat before release. Its mid-surface, halfway through the thickness, has Cartesian coordinates $(u,v)$ along the orthogonal unit vectors $\mathbf e_1,\mathbf e_2$. The vector $\mathbf e_3=\mathbf e_1\times\mathbf e_2$ is the film normal. After release the film bends toward $+\mathbf e_3$. Its preferred shape is a circular cylinder of radius $R$, curved along $\mathbf e_1$ and straight along $\mathbf e_2$. The rolling direction is therefore $\mathbf e_1$, the direction that becomes the circumference, and $\mathbf e_2$ is the direction of the cylinder axis. The radius $R$ is measured to the mid-surface.

A long strip of width $w$ is cut with its axis at the angle $\phi$ from $\mathbf e_1$. With $c=\cos\phi$ and $s=\sin\phi$, the unit vectors along and across the strip are

$$\hat{\mathbf x}=c\,\mathbf e_1+s\,\mathbf e_2,\qquad \hat{\mathbf y}=-s\,\mathbf e_1+c\,\mathbf e_2 .$$

A point at distance $x$ along the strip and $y$ across it has the position $x\hat{\mathbf x}+y\hat{\mathbf y}$. Its components along $\mathbf e_1$ and $\mathbf e_2$ are

$$u=cx-sy,\qquad v=sx+cy. \tag{1}$$

The centreline is $y=0$, and $0<\phi<90^\circ$ unless stated otherwise. The pitch $P$ is the distance advanced along the helix axis in one turn. It is positive when only its size is meant; a signed pitch is negative for a left-handed helix.

The result to be shown is that the centreline becomes a helix of radius $R$ and pitch

$$P=2\pi R\tan\phi. \tag{2}$$

It holds if the strip keeps the film's cylindrical shape. Whether a narrow strip does so is a question of mechanics, and for a film with equal misfit in both directions the answer depends on the width.

### Rolling without stretching

The flat film is rolled by the map

$$\mathbf X(u,v)=R\sin\frac uR\,\mathbf e_1+v\,\mathbf e_2+R\left(1-\cos\frac uR\right)\mathbf e_3. \tag{3}$$

At $u=0$ the film touches its original plane. The cylinder axis is the line parallel to $\mathbf e_2$ at height $R$.

Differentiation gives

$$\mathbf X_u=\cos\frac uR\,\mathbf e_1+\sin\frac uR\,\mathbf e_3,\qquad \mathbf X_v=\mathbf e_2,$$

where a subscript denotes a derivative. These vectors have unit length and are perpendicular. A small displacement $(du,dv)$ thus has squared length $du^2+dv^2$ after rolling, as it had before. The map stretches nothing, and it preserves angles within the film.

The rotation (1) preserves this property. By the chain rule,

$$\mathbf X_x=c\mathbf X_u+s\mathbf X_v,\qquad \mathbf X_y=-s\mathbf X_u+c\mathbf X_v,$$

so that

$$\mathbf X_x^2=c^2+s^2=1,\quad \mathbf X_y^2=s^2+c^2=1,\quad \mathbf X_x\cdot\mathbf X_y=-cs+sc=0.$$

Distance along the cut strip is therefore still distance along the rolled strip. Whether the strip keeps this shape once it is cut free is a separate question. It does if the rolled film carries no bending moments. With equal misfit in both directions, a moment that tends to bend the film along $\mathbf e_2$ remains in the cylinder, and the new edges can relax it.

### The centreline

On the centreline (1) gives $u=cx$ and $v=sx$. Insertion in (3) yields

$$\mathbf X(x)=R\sin\theta\,\mathbf e_1+sx\,\mathbf e_2+R(1-\cos\theta)\mathbf e_3,\qquad \theta=\frac{cx}{R}. \tag{4}$$

The nearest point of the cylinder axis is $sx\,\mathbf e_2+R\mathbf e_3$. The vector from there to the centreline is

$$\boldsymbol\rho=R(\sin\theta\,\mathbf e_1-\cos\theta\,\mathbf e_3).$$

Its length is $R$ for every $x$, and it turns through the angle $\theta$, which grows in proportion to $x$. The advance $sx$ also grows in proportion to $x$. A curve with these three properties is a circular helix.

One turn requires $\theta=2\pi$, hence the strip length

$$x_{\rm turn}=\frac{2\pi R}{c}. \tag{5}$$

During that turn the advance is

$$P=s\,x_{\rm turn}=2\pi R\frac sc=2\pi R\tan\phi,$$

which is (2). In the unrolled plane one turn is the hypotenuse of a right triangle whose legs are the circumference $2\pi R$ and the pitch $P$. The angle between the hypotenuse and the circumference is the cutting angle.

Any other line $y=\text{constant}$ has $u=cx-sy$ and $v=sx+cy$. Its turning angle and advance differ from those of the centreline by constants. It is a helix of the same radius and pitch, shifted and rotated about the common axis.

### Handedness and limiting angles

At $\theta=0$ the radial vector is $-R\mathbf e_3$ and its derivative with respect to $\theta$ is $R\mathbf e_1$. For a right-handed rotation about a unit vector $\mathbf a$, this derivative is $\mathbf a\times(-R\mathbf e_3)$. Since $(-\mathbf e_2)\times(-\mathbf e_3)=\mathbf e_2\times\mathbf e_3=\mathbf e_1$, the rotation is about $\mathbf a=-\mathbf e_2$. For $\phi>0$ the strip advances along $+\mathbf e_2$, opposite to $\mathbf a$, so the helix is left-handed. Changing the sign of $\phi$ reverses the advance and gives a right-handed helix. Rolling toward $-\mathbf e_3$ at the same $\phi$ gives the mirror image in the film plane, and therefore also reverses the hand.

As $\phi$ tends to zero, the pitch vanishes and the strip runs around the circumference. As $\phi$ tends to $90^\circ$, both the pitch and the strip length per turn diverge. At $90^\circ$ the centreline is a straight line parallel to the cylinder axis, and the bending takes place across the width.

### Room for the width

Points $(u,v)$ and $(u+2\pi R,v)$ fall on the same place on the cylinder. The displacement between them in the unrolled plane is $2\pi R\,\mathbf e_1$. Its component across the strip is

$$2\pi R\,\mathbf e_1\cdot\hat{\mathbf y}=-2\pi Rs.$$

Two points of the strip can differ in $y$ by no more than $w$. Adjacent turns of the strip therefore stay clear of each other if

$$w<2\pi R\sin\phi. \tag{6}$$

Turns further apart are displaced by larger multiples of $2\pi Rs$, so they add no stricter condition. For a strip longer than a few turns, a greater width makes the ideal surface cover itself. A real film would then have to roll over itself, with a radius changed by the thickness of the layers beneath, or depart from the ideal helix in some other way.

Condition (6) was tested by counting, at 20,000 random points of the cylinder and for $\phi=30^\circ$, how many turns cover each point. At 0.98 of the limiting width the largest count was one; at 1.02 it was two.

### Where the preferred cylinder comes from

Let the film consist of a lower layer of thickness $h_1$ and an upper layer of thickness $h_2$, with $t=h_1+h_2$. If free, the lower layer would be larger than the upper by the small strain $\epsilon_m$ in both in-plane directions. The layers are bonded and are assigned the same linear elastic constants.

The height $z$ is measured from the mid-surface toward $\mathbf e_3$. Under bending with curvature $\kappa$ toward $\mathbf e_3$, a fibre at height $z$ has its length multiplied by $1-\kappa z$, because fibres nearer the axis are shorter. In-plane strains are written as columns $(\epsilon_{11},\epsilon_{22},2\epsilon_{12})$. If $\mathbf e$ is the mid-surface strain, $\boldsymbol\beta=(b_{11},b_{22},2b_{12})$ the column of curvatures and $\boldsymbol\delta=(1,1,0)$, the elastic strain is

$$\mathbf e-z\boldsymbol\beta-\epsilon^*(z)\boldsymbol\delta,$$

with $\epsilon^*=\epsilon_m$ in the lower layer and zero in the upper.

The faces are free, so $\sigma_{33}=0$. For a cubic (001) film with $\mathbf e_1$ along [100], this condition reads $C_{12}(\epsilon_{11}+\epsilon_{22})+C_{11}\epsilon_{33}=0$. Eliminating $\epsilon_{33}$ gives the in-plane stiffnesses

$$Q_{11}=C_{11}-\frac{C_{12}^2}{C_{11}},\quad Q_{12}=C_{12}-\frac{C_{12}^2}{C_{11}},\quad Q_{66}=C_{44}.$$

The energy per area is half the integral over $z$ of the elastic strain contracted twice with the matrix $Q$. Let $\bar\epsilon=\epsilon_mh_1/t$ be the mean of $\epsilon^*$. Both $z$ and $\epsilon^*-\bar\epsilon$ integrate to zero, so $\mathbf e-\bar\epsilon\boldsymbol\delta$ does not couple to the rest. The energy is lowest at $\mathbf e=\bar\epsilon\boldsymbol\delta$. For the remaining part two integrals are needed:

$$\int_{-t/2}^{t/2}z^2dz=\frac{t^3}{12},$$

$$\int z(\epsilon^*-\bar\epsilon)dz=\frac{\epsilon_m}{2}\left[\left(h_1-\frac t2\right)^2-\frac{t^2}{4}\right]=\frac{\epsilon_m}{2}h_1(h_1-t)=-\frac{\epsilon_mh_1h_2}{2}.$$

Thus, apart from a constant, the energy per area is

$$U=\frac{t^3}{24}(\boldsymbol\beta-k_0\boldsymbol\delta)^TQ(\boldsymbol\beta-k_0\boldsymbol\delta),\qquad k_0=\frac{6\epsilon_mh_1h_2}{t^3}. \tag{7}$$

The value of $k_0$ follows from matching the terms linear in $\boldsymbol\beta$: $(t^3/12)k_0=\epsilon_mh_1h_2/2$.

Without further constraint the minimum is $\boldsymbol\beta=k_0\boldsymbol\delta$, a cap curved equally in both directions. A wide film cannot take this shape without stretching. Suppose first that stretching is excluded and that the curvature is uniform. The product of the two principal curvatures must then vanish, so the film bends in one direction, at an angle $\psi$ from [100]:

$$\boldsymbol\beta=\kappa(\cos^2\psi,\sin^2\psi,2\sin\psi\cos\psi).$$

Since $Q\boldsymbol\delta=B\boldsymbol\delta$ with $B=Q_{11}+Q_{12}$, the linear term contains $\boldsymbol\beta^TQ\boldsymbol\delta=B\kappa$. The quadratic term contains $\boldsymbol\beta^TQ\boldsymbol\beta=Q(\psi)\kappa^2$, where

$$\begin{aligned}Q(\psi)&=Q_{11}(\cos^4\psi+\sin^4\psi)+(2Q_{12}+4Q_{66})\cos^2\psi\sin^2\psi\\&=Q_{11}+D\sin^22\psi,\qquad D=\tfrac12(Q_{12}+2Q_{66}-Q_{11}).\end{aligned}$$

The second line uses $\cos^4\psi+\sin^4\psi=1-2\cos^2\psi\sin^2\psi$ and $4\cos^2\psi\sin^2\psi=\sin^22\psi$. Relative to the flat bonded film the energy is

$$\Delta U=\frac{t^3}{24}\left[Q(\psi)\kappa^2-2k_0B\kappa\right].$$

Setting its derivative to zero gives $\kappa=k_0B/Q(\psi)$, and the energy gained is

$$G(\psi)=\frac{t^3k_0^2B^2}{24Q(\psi)}. \tag{8}$$

The gain is greatest where $Q(\psi)$ is smallest. For $D>0$ these are the directions [100] and [010], which tie at this level. Rolling along [100] gives

$$R=\frac{Q_{11}}{k_0B}. \tag{9}$$

### Numbers for a bilayer

Consider an InGaAs/GaAs film with $h_1=h_2=10$ nm and a rough misfit of 0.70 %. Both layers are given rough GaAs constants: $C_{11}=119$, $C_{12}=54$ and $C_{44}=59$ GPa. Then $Q_{11}=94.5$, $Q_{12}=29.5$, $B=124.0$ and $D=26.5$ GPa. Equations (7) and (9) give

$$k_0=\frac{6(0.007)(10)(10)}{20^3}=5.25\times10^{-4}\ {\rm nm^{-1}},$$

$$R=\frac{94.5}{(5.25\times10^{-4})(124.0)}\approx1452\ {\rm nm}.$$

The gain is 14.9 mJ/m² for rolling along $\langle100\rangle$ and 11.7 mJ/m² along $\langle110\rangle$. Direct minimization of the through-thickness energy also gives 1452 nm.

For a strip cut at $30^\circ$ from [100], the pitch is $2\pi(1452)\tan30^\circ\approx5266$ nm, or 5.27 μm. One turn uses about 10,530 nm of strip. A length of 50,000 nm makes 4.75 turns and a coil 25,000 nm long. The width limit (6) is about 4560 nm.

## Second derivation: following the local curvature

### Symbols and results carried over

The film has thickness $t$ and prefers to roll along $\mathbf e_1$ to the radius $R$. The strip has width $w$ and makes the angle $\phi$ with $\mathbf e_1$; $c=\cos\phi$, $s=\sin\phi$, and $x,y$ are distances along and across it. Unrolling the cylinder gave the pitch $P=2\pi R\tan\phi$, with a left-handed helix for $\phi>0$ and bending toward $+\mathbf e_3$. Adjacent turns stay clear if $w<2\pi R\sin\phi$. For a bilayer with equal misfit in both directions, the free curvature is $k_0$ in both directions, and the bending energy per area is (7) with the in-plane stiffness matrix $Q$. If cross curvature is excluded, $R=Q_{11}/(k_0B)$ with $B=Q_{11}+Q_{12}$.

### A frame carried along the strip

The second derivation does not start from a cylinder. It takes the curvatures felt by the centreline and finds the curve that they generate.

Let $\mathbf X(x,y)$ be the bent mid-surface, with $\mathbf T=\mathbf X_x$ and $\mathbf M=\mathbf X_y$ on the centreline and $\mathbf N=\mathbf T\times\mathbf M$. Stretching is neglected for now, so $\mathbf T$, $\mathbf M$ and $\mathbf N$ are perpendicular unit vectors. Define

$$k=\mathbf X_{xx}\cdot\mathbf N,\qquad q=\mathbf X_{xy}\cdot\mathbf N .$$

Here $k$ is the curvature along the strip and $q$ is the twist of the surface along it. Both are taken as constant in $x$.

The second derivatives have no part within the surface. For example, $\mathbf X_{xx}\cdot\mathbf X_x$ is half the $x$-derivative of $\mathbf X_x^2=1$ and vanishes. Likewise $\mathbf X_{xx}\cdot\mathbf X_y=\partial_x(\mathbf X_x\cdot\mathbf X_y)-\tfrac12\partial_y\mathbf X_x^2=0$. The components of $\mathbf X_{xy}$ along $\mathbf X_x$ and $\mathbf X_y$ are $\tfrac12\partial_y\mathbf X_x^2$ and $\tfrac12\partial_x\mathbf X_y^2$, which also vanish. Hence

$$\mathbf T'=k\mathbf N,\qquad \mathbf M'=q\mathbf N,\qquad \mathbf N'=-k\mathbf T-q\mathbf M, \tag{10}$$

where the prime is $d/dx$. The last equation follows by differentiating $\mathbf N\cdot\mathbf T=0$, $\mathbf N\cdot\mathbf M=0$ and $\mathbf N^2=1$.

These equations describe a rotation with the vector

$$\boldsymbol\omega=q\mathbf T-k\mathbf M .$$

Indeed, $\mathbf M\times\mathbf T=-\mathbf N$ gives $\boldsymbol\omega\times\mathbf T=k\mathbf N$, and $\mathbf T\times\mathbf M=\mathbf N$ gives $\boldsymbol\omega\times\mathbf M=q\mathbf N$. With $\mathbf T\times\mathbf N=-\mathbf M$ and $\mathbf M\times\mathbf N=\mathbf T$, one also finds $\boldsymbol\omega\times\mathbf N=-q\mathbf M-k\mathbf T$. Moreover,

$$\boldsymbol\omega'=q(k\mathbf N)-k(q\mathbf N)=0,$$

so the rotation axis is fixed in space. The frame turns through $\Omega=\sqrt{k^2+q^2}$ radians per unit length.

The component of the tangent along the axis is $\mathbf T\cdot\boldsymbol\omega/\Omega=q/\Omega$. One turn takes the length $2\pi/\Omega$, so the signed pitch is $2\pi q/\Omega^2$. The tangent's component perpendicular to the axis has length $\sqrt{1-q^2/\Omega^2}=k/\Omega$ for $k>0$. A vector of this length turning at the rate $\Omega$ traces, when integrated over $x$, a circle of radius $k/\Omega^2$. Therefore

$$r=\frac{k}{k^2+q^2},\qquad P_{\rm signed}=\frac{2\pi q}{k^2+q^2}. \tag{11}$$

Unrolling the cylinder has given the pitch $P=2\pi R\tan\phi$, and following the local curvature has given the radius and signed pitch (11) for any constant $k$ and $q$. It remains to insert the film's preferred curvature in (11), compare the result with the first derivation, and find how cross curvature and finite width change it.
